\section*{Trap depth from a thermally stimulated discharge peak: notes in the margin}

\paragraph{Beside ``one trap level, first-order emission''.}
The film is a model silicon-rich nitride with $n$ trapped electrons per unit area, all at one level. An emitted electron leaves the film without being retrapped, and it contributes the same charge to the external circuit at every temperature. The current $J$ is therefore proportional to the emission rate. The temperature follows $T=T_i+bt$, with $b>0$ in kelvin per second. A uniform field of magnitude $F$ is held constant during the sweep.

Two energies need separate symbols. The zero-field depth $E_0$ runs from the trap level up to the conduction-band edge at $F=0$. The barrier $E$ runs from the same level up to the highest point of the escape path while the field is on. Both are counted positive. The attempt frequency $\nu$ depends on neither temperature nor field, $k$ is the Boltzmann constant, and $q>0$ is the elementary charge.

The sweep starts at $T_i=$ 200 K, runs at $b=$ 0.5 K/s under $F=$ 0.1 V/nm, and peaks at $T_m=$ 400 K. The model has an assumed attempt frequency of 10 ps$^{-1}$ and an assumed relative permittivity $\varepsilon_r=$ 5.

\paragraph{Wrong attempt: its last line is false.}
Dividing the emission rate by $b$ turns the time derivative into a temperature derivative:
\begin{equation}
\frac{dn}{dT}=-\frac{\nu}{b}\,n\,e^{-E/kT},\qquad J\propto n\,\nu\,e^{-E/kT}.
\label{eq:rate}
\end{equation}
The logarithm of $J$ then has the slope
\begin{equation}
\frac{d\ln J}{dT}=\frac{E}{kT^2}-\frac{\nu}{b}\,e^{-E/kT}.
\label{eq:slope}
\end{equation}
Setting the slope to zero at $T_m$ gives
\begin{equation}
\frac{bE}{kT_m^2}=\nu\,e^{-E/kT_m}.
\label{eq:peak}
\end{equation}
With $x=E/kT_m$ this reads $x\,e^{x}=\nu T_m/b$. The principal Lambert function $W$, defined for positive argument by $W(z)e^{W(z)}=z$, solves it:
\begin{equation}
E=kT_m\,W\!\left(\frac{\nu T_m}{b}\right).
\label{eq:barrier}
\end{equation}
The numbers give $E=$ 1.142 eV. The attempt closes with the report
\begin{equation}
E_0=E \qquad\mbox{(wrong)},
\label{eq:wrong}
\end{equation}
and so states a zero-field depth of 1.142 eV.

\paragraph{Beside ``the peak'': why there is one.}
Equation (\ref{eq:slope}) can be rewritten as
\begin{equation}
\frac{d\ln J}{dT}=\frac{\nu}{bT^2}\left[\frac{bE}{k\nu}-T^2e^{-E/kT}\right].
\label{eq:unique}
\end{equation}
The product $T^2e^{-E/kT}$ rises strictly from zero without bound. The bracket therefore changes sign once, from positive to negative, and the stationary point is a single maximum. The initial occupation multiplies $J$ by a constant and leaves $T_m$ where it is, provided the sweep starts below $T_m$.

\paragraph{The symptom: the answer does not reproduce its own peak.}
Put the reported depth back into the film and repeat the sweep under the same field. The trap is taken to be neutral when filled and positively charged when empty. At distance $r$ from the trap, along the direction in which the field pushes the electron, the potential energy measured from the zero-field band edge is
\begin{equation}
U(r)=-\frac{q^2}{4\pi\varepsilon_0\varepsilon_r r}-qFr .
\label{eq:potential}
\end{equation}
Both terms are negative for $r>0$, so the top of this path lies below the zero-field band edge. The level itself is taken to stay in place. A trap of the reported depth thus has a barrier smaller than the reported value.

By equation (\ref{eq:barrier}) the barrier is an increasing function of peak temperature, because $W$ increases for positive argument. The smaller barrier therefore puts the repeated peak below 400 K. The report contradicts the reading from which it was made.

\paragraph{The faulty line.}
Equations (\ref{eq:rate}) to (\ref{eq:barrier}) stand: they determine the energy in the exponent of the emission rate during the sweep. Equation (\ref{eq:wrong}) is the fault. It gives that energy the name of another one, whose upper end is the band edge without field. Solving the peak condition more accurately cannot repair a change of reference level.

\paragraph{Mended derivation: find the top of the path.}
The derivative of equation (\ref{eq:potential}) vanishes at
\begin{equation}
r_s=\sqrt{\frac{q}{4\pi\varepsilon_0\varepsilon_r F}} .
\label{eq:saddle}
\end{equation}
The second derivative, $-q^2/(2\pi\varepsilon_0\varepsilon_r r^3)$, is negative, so this point is a maximum along the path. The Coulomb term and the field term are equal there, each being $-qFr_s$. Their sum is $-\Delta$, with
\begin{equation}
\Delta=2qFr_s=\sqrt{\frac{q^3F}{\pi\varepsilon_0\varepsilon_r}} .
\label{eq:lowering}
\end{equation}
In the model film the maximum lies 1.70 nm from the trap, and $\Delta=$ 0.339 eV.

The level lies $E_0$ below the zero-field band edge, and the top of the path lies $\Delta$ below the same edge. Hence $E=E_0-\Delta$, and the peak gives
\begin{equation}
E_0=kT_m\,W\!\left(\frac{\nu T_m}{b}\right)+\sqrt{\frac{q^3F}{\pi\varepsilon_0\varepsilon_r}} .
\label{eq:result}
\end{equation}
The lowering is added because the measurement has already subtracted it. The mended depth is
\begin{equation}
E_0=1.481\ \mathrm{eV}.
\end{equation}

\paragraph{Beside ``repeat the sweep'': the symptom in kelvin.}
To find a peak temperature from a known barrier $E'$, set $y=E'/kT$ in the peak condition. It becomes $y^2e^{y}=\nu E'/(kb)$. Taking the positive square root and dividing by two brings it to Lambert form:
\begin{equation}
T=\frac{E'}{ky},\qquad y=2W\!\left(\frac{1}{2}\sqrt{\frac{\nu E'}{kb}}\right).
\label{eq:replay}
\end{equation}
The wrong depth gives $E'=E-\Delta$, with $E$ the barrier found from the measured peak. Its repeated peak falls at 284 K instead of 400 K. The mended depth gives $E'=E_0-\Delta=E$ and returns the measured peak.

\paragraph{Beside ``assumed attempt frequency'': what it can change.}
A tenfold larger $\nu$ raises $E$ by 0.077 eV at the same $T_m$ and $b$. It raises $E_0$ by the same amount, since $\Delta$ does not contain $\nu$. The difference between the two energies is thus untouched by the choice of $\nu$, and in this model it is larger than the shift caused by that tenfold change.

\paragraph{The size of the error.}
The wrong report is too small by $\Delta=$ 0.339 eV, which is 22.9 per cent of the mended depth. These values belong to the model with its assumed $\nu$ and $\varepsilon_r$.

The error grows when the depth is used for retention. At zero field and storage temperature $T_s$ the mean emission time is $\tau=\nu^{-1}e^{E_0/kT_s}$. Replacing $E_0$ by $E$ divides it by $e^{\Delta/kT_s}$. At $T_s=$ 358 K the predicted time is too short by
\begin{equation}
\log_{10}\frac{\tau(E_0)}{\tau(E)}=\frac{\Delta}{kT_s\ln 10}=4.78
\end{equation}
decades.